\section*{Appendix: Limits and scaling of selectivity against thickness in area-selective deposition}

\subsection*{Model and dimensionless form}

Ru is deposited on Pt, the growth surface, and nucleates on SiO$_2$, the non-growth surface. The premises are as follows.
\begin{itemize}
\item Pt is covered from the start, $\theta_1=1$, and its film has thickness $h=gn$ after $n$ cycles, with $n$ treated as continuous.
\item SiO$_2$ is an unbounded plane with $N_0$ randomly placed nuclei per area at $n=0$. Further nuclei appear at random on bare oxide at a constant rate $J$ per area and cycle.
\item Each nucleus is a hemisphere of zero initial radius that grows by $g$ per cycle.
\end{itemize}

Nuclei may be counted on covered oxide as well: such a virtual disc starts inside an existing one and stays there, because all radii grow equally fast. The number of discs over a given point is then Poisson distributed, with mean
\begin{equation}
\pi N_0g^2n^2+\int_0^n \pi J g^2(n-m)^2\,dm=\pi N_0h^2+\frac{\pi J h^3}{3g}.
\end{equation}
The bare fraction $1-\theta_2$ is the exponential of minus this mean. With the selectivity $S=(\theta_1-\theta_2)/(\theta_1+\theta_2)$, a target $0<S<1$ requires $1-\theta_2=2S/(1+S)$, hence
\begin{equation}
\pi N_0h^2+\frac{\pi J h^3}{3g}=\lambda,\qquad \lambda=\ln\frac{1+S}{2S}.
\label{eq:master}
\end{equation}

Count length and cycle as independent dimensions. The four quantities $N_0$, $J$, $g$ and $n$ then form two dimensionless groups, for which $h/h_c$ and $N_0h_c^2$ may be taken, where
\begin{equation}
h_c=\frac{3N_0g}{J}.
\end{equation}
With $u=h/h_c$, Eq.~\eqref{eq:master} reduces to a relation with one parameter,
\begin{equation}
u^2+u^3=\Lambda,\qquad \Lambda=\frac{\lambda}{\pi N_0h_c^2}=\frac{\lambda J^2}{9\pi N_0^3g^2}.
\label{eq:scaled}
\end{equation}

\subsection*{The two regimes}

\emph{Small $\Lambda$} (small $J$ or $\lambda$, large $N_0$ or $g$, the others fixed). Writing Eq.~\eqref{eq:scaled} as $u\sqrt{1+u}=\Lambda^{1/2}$ and inverting in powers of $\Lambda^{1/2}$ gives
\begin{equation}
u=\Lambda^{1/2}-\tfrac12\Lambda+\tfrac58\Lambda^{3/2}-\dots
\end{equation}
In dimensional form,
\begin{equation}
h\simeq h_0-\frac{J\lambda}{6\pi N_0^2g},\qquad h_0=\sqrt{\frac{\lambda}{\pi N_0}}.
\label{eq:small}
\end{equation}
At $J=0$ the thickness is $h_0$, independent of $g$, and the cycle number is $h_0/g$.

\emph{Large $\Lambda$} (the opposite limits). Now $u(1+1/u)^{1/3}=\Lambda^{1/3}$, so
\begin{equation}
u=\Lambda^{1/3}-\tfrac13+\tfrac19\Lambda^{-1/3}+\dots
\end{equation}
and
\begin{equation}
h\simeq h_J-\frac{N_0g}{J},\qquad h_J=\left(\frac{3g\lambda}{\pi J}\right)^{1/3}.
\label{eq:large}
\end{equation}
At $N_0=0$ the cycle number is $h_J/g=[3\lambda/(\pi Jg^2)]^{1/3}$, which scales as $(Jg^2)^{-1/3}$.

\emph{Target selectivity.} For $\varepsilon=1-S\to0$, $\lambda=\varepsilon/2+3\varepsilon^2/8+\dots$. At fixed positive $N_0$, $J$ and $g$ this limit has small $\Lambda$, and
\begin{equation}
h=\sqrt{\frac{\varepsilon}{2\pi N_0}}-\frac{J\varepsilon}{12\pi N_0^2g}+O(\varepsilon^{3/2}).
\end{equation}
For $S\to0$, $\lambda=\ln[1/(2S)]+S+\dots$ grows without bound, $\Lambda$ is large, and
\begin{equation}
h\simeq\left[\frac{3g}{\pi J}\ln\frac{1}{2S}\right]^{1/3}-\frac{N_0g}{J}.
\end{equation}

\subsection*{Crossovers}

The two terms of Eq.~\eqref{eq:master} are equal at $u=1$, that is at $\Lambda=2$, after $3N_0/J$ cycles. Solving $\Lambda=2$ for one parameter at a time gives
\begin{equation}
J_c=3N_0g\sqrt{\frac{2\pi N_0}{\lambda}},\quad
N_c=\left(\frac{\lambda J^2}{18\pi g^2}\right)^{1/3},\quad
g_c=\frac{J}{3N_0}\sqrt{\frac{\lambda}{2\pi N_0}},
\end{equation}
\begin{equation}
S_c=\frac{1}{2e^{\lambda_c}-1},\qquad \lambda_c=\frac{18\pi N_0^3g^2}{J^2}.
\end{equation}
Initial nuclei contribute more for $S>S_c$, later ones for $S<S_c$. The local exponent
\begin{equation}
\frac{d\ln u}{d\ln\Lambda}=\frac{1+u}{2+3u}
\end{equation}
falls from $1/2$ to $1/3$ and equals $2/5$ at the crossover.

The leading asymptotes $h_0$ and $h_J$ intersect at $\Lambda=1$. Both terms of Eq.~\eqref{eq:master} are positive, so $h<\min(h_0,h_J)$. The ratio $h/\min(h_0,h_J)$ is $(1+u)^{-1/2}$ for $\Lambda\le1$, which decreases with $u$, and $(1+1/u)^{-1/3}$ for $\Lambda\ge1$, which increases. Its minimum therefore lies at $\Lambda=1$ and equals the positive root of $u^2+u^3=1$, about 0.755.

\subsection*{Numbers for a model of Ru on Pt versus SiO$_2$}

The assumed parameters are $g=$ 0.05 nm per cycle, $N_0=$ 100 $\mu\mathrm{m}^{-2}$ and $J=$ 1.00 $\mu\mathrm{m}^{-2}$ per cycle. They give $h_c=$ 15.0 nm, reached after 300 cycles, and $S_c=$ 0.767. Roots of Eq.~\eqref{eq:scaled} give the following thicknesses and cycle numbers.

\begin{center}
\begin{tabular}{cccccc}
\hline
$S$ & $\Lambda$ & $h_0$ (nm) & $h_J$ (nm) & $h$ (nm) & $n$ \\
\hline
0.99 & 0.0713 & 4.00 & 6.22 & 3.60 & 71.9 \\
0.9 & 0.765 & 13.1 & 13.7 & 10.1 & 203 \\
0.5 & 5.74 & 35.9 & 26.9 & 22.7 & 453 \\
\hline
\end{tabular}
\end{center}

The first two targets lie on the side of initial nuclei, the third on the side of later ones. At $S=$ 0.99, Eq.~\eqref{eq:small} gives 3.47 nm; at $S=$ 0.5, Eq.~\eqref{eq:large} gives 21.9 nm. In both cases the correction brings the estimate closer to the root than the leading term alone.

For $S=$ 0.99, changing one parameter at a time places the crossover at $J_c=$ 5.30 $\mu\mathrm{m}^{-2}$ per cycle, $N_c=$ 32.9 $\mu\mathrm{m}^{-2}$ or $g_c=$ 0.0094 nm per cycle. In this model, therefore, lowering $N_0$ below $N_c$ at fixed $J$ and $g$ makes later nucleation the larger contribution, and the thickness then approaches the ceiling $h_J=$ 6.22 nm as $N_0\to0$.